# Why zinc in-diffusion disorders AlAs/GaAs superlattices at low temperature

## The form fixed by symmetry and dimensions

Suppose that aluminium and gallium atoms change places through mobile group-III interstitials $I$, of concentration $C_I$ and diffusivity $D_I$. On scales long beside an interstitial's path between exchanges, the group-III diffusivity $D_{III}$ should then be $D_I$ times a dimensionless function of $C_I/C_0$, where $C_0$ is the density of group-III lattice sites. This function vanishes without interstitials. It is linear when they are dilute and act independently. Hence $D_{III}\propto D_I C_I/C_0$.

A second argument fixes the effect of doping. Let $I$ carry charge $+ke$, and let the crystal be in equilibrium at a given temperature and arsenic activity. Raise the electrostatic potential by $\varphi$ at constant Fermi level. With Boltzmann statistics, the hole density $p$ is multiplied by $e^{-e\varphi/k_BT}$ and the equilibrium interstitial concentration by $e^{-ke\varphi/k_BT}$. The ratio $C_I^{eq}/p^k$ is unchanged. Doping acts through this same shift, so

$$C_I^{eq}(p)=C_I^*\left(\frac{p}{n_i}\right)^k, \tag{1}$$

where $n_i$ is the intrinsic carrier density and $C_I^*$ the equilibrium value in undoped material. Define the supersaturation $s=C_I/C_I^{eq}(p)$. Relative to an undoped crystal with $s=1$ and diffusivity $D_{und}$,

$$\frac{D_{III}}{D_{und}}=\left(\frac{p}{n_i}\right)^k s. \tag{2}$$

The first factor comes from the Fermi level. The second records whether interstitials are in excess or in deficit. I take $k=2$ unless another value is named.

The same argument helps to narrow down which defect can be responsible. A vacancy of charge $-je$ has an equilibrium concentration proportional to $p^{-j}$, so p-type doping suppresses it. Equilibrium with negatively charged vacancies would slow the mixing.

## Contribution 1: how an interstitial mixes the lattice

To find the coefficient in $D_{III}\propto D_IC_I/C_0$, tag some of the group-III atoms. Let $a$ be the deviation of the tagged lattice concentration from its mean, and $b$ the same for tagged interstitials. An interstitial takes a lattice site and ejects its occupant at rate $\nu$. With $c=C_I/C_0\ll1$,

$$\partial_t a=\nu b-\nu c\,a,\qquad \partial_t b=D_I\partial_x^2 b-\nu b+\nu c\,a .$$

For a wave of wavenumber $q$ decaying as $e^{-\gamma t}$, these become $(\nu c-\gamma)a=\nu b$ and $(\nu+D_Iq^2-\gamma)b=\nu c\,a$. Multiplying them gives

$$(\nu c-\gamma)(\nu+D_Iq^2-\gamma)=\nu^2c .$$

Expanding and cancelling $\nu^2c$ leaves $\nu cD_Iq^2=\gamma(\nu+D_Iq^2+\nu c)-\gamma^2$. The slow root is proportional to $c$, so $\gamma^2$ and $\gamma\nu c$ are of second order in $c$ and drop out:

$$\gamma=\frac{D_I(C_I/C_0)\,q^2}{1+q^2\lambda^2},\qquad \lambda=\sqrt{D_I/\nu}. \tag{3}$$

When the exchange path $\lambda$ is short beside $1/q$, this is ordinary diffusion with $D_{III}=D_IC_I/C_0$. Correlations between successive jumps, and differences between Al and Ga, are left out.

A superlattice of period $\Lambda$ has a fundamental composition wave with $q=2\pi/\Lambda$. If $D_{III}$ is nearly uniform over one period, the amplitude $u$ obeys $\dot u=-q^2D_{III}(t)u$, so

$$\frac{u(t)}{u(0)}=\exp\left[-\left(\frac{2\pi}{\Lambda}\right)^2\int_0^tD_{III}\,dt'\right]. \tag{4}$$

The $n$th harmonic has $n^2$ times this exponent. The fundamental therefore survives longest.

## Contribution 2: the Fermi level

The example has rough, round parameters in the regime of GaAs at 600 °C: surface zinc $S_s=3\times10^{19}$ cm⁻³, $n_i=10^{16}$ cm⁻³, $C_0=2.2\times10^{22}$ cm⁻³ and $D_{und}=10^{-23}$ cm²/s. Each substitutional zinc atom is an acceptor, so $p\approx S$, where $S$ is its concentration. At the surface $s=1$, and

$$\left(\frac{p}{n_i}\right)^2=(3\times10^3)^2=9\times10^6,\qquad D_{III}=9\times10^{-17}\ \text{cm}^2/\text{s}.$$

For $\Lambda=10$ nm, $q^2=3.95\times10^{13}$ cm⁻². After one hour the exponent in (4) is $3.95\times10^{13}\times9\times10^{-17}\times3600=12.8$ at the surface. In undoped material it is $1.4\times10^{-6}$. The same anneal erases one superlattice and leaves the other intact.

The square matters. For a singly charged interstitial with the same $D_{und}$, the factor would be $3\times10^3$ and the exponent about $0.004$.

The enhancement can be expressed as a temperature. Let $D_{und}$ follow an Arrhenius law with activation energy $E$, and let $F$ be the enhancement at $T$. An undoped crystal reaches the same diffusivity at $T'$ if

$$\exp\left[-\frac{E}{k_B}\left(\frac1{T'}-\frac1T\right)\right]=F
\quad\Rightarrow\quad
\frac1{T'}=\frac1T-\frac{k_B\ln F}{E}. \tag{5}$$

With $T=873$ K, $E=5$ eV and $\ln F=16.0$, the right side is $1.145\times10^{-3}-0.276\times10^{-3}=0.869\times10^{-3}$ K⁻¹. Thus $T'=1150$ K, or 877 °C: zinc lowers the temperature for equal mixing by nearly 280 °C.

## Contribution 3: the supply of interstitials

Equation (1) gives the concentration that interstitials have in equilibrium. Mixing depends on those present. If $p$ rose while $C_I$ stayed at $C_I^*$, then $s=(n_i/p)^2$, and (2) would give $D_{III}=D_{und}$. The Fermi level acts only if interstitials are supplied.

Kick-out supplies them where the zinc settles:

$$\mathrm{Zn}_i^+\rightleftharpoons\mathrm{Zn}_s^-+I^{2+}. \tag{6}$$

Charge balances without holes, and each zinc atom that becomes substitutional releases one interstitial. Taking $D_I=10^{-9}$ cm²/s, the surface value is $C_I=C_0D_{III}/D_I=2\times10^{15}$ cm⁻³. This is $6.6\times10^{-5}$ of the zinc concentration, so a very small part of the released interstitials is enough to fill the crystal to its new equilibrium.

A surface can supply interstitials too. Consider a uniformly p-type layer of width $W$, with $s=1$ at the surface and no flux at its far side. There $\partial_ts=D_I\partial_x^2s$, and the slowest departure from $s=1$ is $\sin(\pi x/2W)$, with decay time $4W^2/(\pi^2D_I)$. For $W=334$ nm this is 0.45 s. In this open geometry kick-out is not needed to reach the equilibrium concentration within an hour.

An undoped cap of thickness $d$ changes this. Its equilibrium concentration is $C_I^*$, so the flux through it is $D_IC_I^*(1-s)/d$, while the layer holds $WC_I^*(p/n_i)^2s$. Equating the rate of filling to the flux gives

$$\frac{ds}{dt}=\frac{1-s}{\tau},\qquad \tau=\left(\frac{p}{n_i}\right)^2\frac{Wd}{D_I}. \tag{7}$$

This holds when $\tau$ is long beside the diffusion times across cap and layer. It also treats the cap as intrinsic right up to the p-layer. For $d=100$ nm, $\tau$ is then 835 h. In fact holes spill into the cap over the intrinsic screening length, about 50 nm, and raise its interstitial concentration. Solving Poisson's equation in the cap shortens $\tau$ to about 45 h if there is no field at the surface, and to about 160 h if $p=n_i$ there. A surface depleted of holes makes it longer again. Under this 100 nm cap, a p-layer without internal sources would remain starved of interstitials during a one-hour anneal and keep about 87 % or more of its contrast. The result depends strongly on the cap. For $d=50$ nm, $\tau$ is about 49 h if $p=n_i$ at the surface but only about 2 h if there is no field there, and then only about 5 % of the contrast survives the hour. High doping alone is therefore not a sufficient condition for disordering; the supply path also matters.

## Contribution 4: supersaturation behind the zinc front

**Fluxes in the built-in field.** The hole gradient creates a field $\mathcal E$. Zero hole current requires $-p'+(e/k_BT)p\mathcal E=0$, so $\mathcal E=(k_BT/e)p'/p$; a prime means $d/dx$, with $x$ pointing into the crystal. For interstitials, diffusion and drift combine to

$$J_I=-D_IC_I'+kD_IC_I\frac{p'}{p}
=-D_Ip^k\left(\frac{C_I}{p^k}\right)'=-D_IC_I^{eq}s'. \tag{8}$$

The last step uses $C_I/p^k=C_I^*s/n_i^k$. Interstitials flow down the gradient of supersaturation, not of concentration. For interstitial zinc, of concentration $Z$, diffusivity $D_i$ and charge $+e$, the same algebra gives $J_Z=-D_ip(Z/p)'$.

**Mass action.** Reaction (6) in local equilibrium gives $Z=KSC_I$. Inserting $C_I=C_I^*(p/n_i)^2s$,

$$Z=K'Sp^2s,\qquad K'=KC_I^*/n_i^2 .$$

For another charge $k$, the right side of (6) gains $2-k$ holes. Mass action gains $p^{2-k}$, and the form $K'Sp^2s$ is retained.

**Flux balance.** If $R$ is the net kick-out rate per volume,

$$\partial_tS=R,\qquad \partial_tZ=-J_Z'-R,\qquad \partial_tC_I=-J_I'+R .$$

There are no internal sinks here. Both mobile species are scarce beside $S$ (the example has $Z=4\times10^{15}$ cm⁻³ at the surface with $D_i=10^{-9}$ cm²/s), so their storage is neglected. Adding the last two equations gives $(J_Z+J_I)'=0$. Both fluxes vanish deep in the crystal, so $J_Z=-J_I$: zinc flows in and group-III atoms flow out, one for one.

Now set $p=S$, and define the transport capacities

$$A=D_iK'S^3,\qquad B=D_IC_I^{eq}(S),\qquad r=A/B .$$

The zinc flux is $J_Z=-D_iK'S(S^2s)'=-A(s'+2sS'/S)$, and $J_I=-Bs'$. Their sum is zero, so

$$(A+B)s'=-2As\frac{S'}S
\quad\Rightarrow\quad
\frac{d\ln s}{d\ln S}=-\frac{2r}{1+r}. \tag{9}$$

Since $A\propto S^3$ and $B\propto S^k$, $r\propto S^{3-k}$. For $k<3$, $d\ln S=dr/[(3-k)r]$, and integration from the surface, where $s=1$ and $r=r_s$, gives

$$s=\left(\frac{1+r_s}{1+r}\right)^{2/(3-k)}. \tag{10}$$

For $k=2$, $r=r_sS/S_s$ and

$$\frac{D_{III}}{D_{und}}=\left(\frac{S}{n_i}\right)^2\left(\frac{1+r_s}{1+r_sS/S_s}\right)^2. \tag{11}$$

If $r_s\ll1$, interstitials escape easily, $s\approx1$ and the Fermi factor stands alone. If $r\gg1$, escape is the bottleneck. Then $s\approx(S_s/S)^2$, and $D_{III}$ keeps its surface value even where the zinc concentration is lower. Where $r\ll1$ but $S\gg n_i$, $s$ approaches $(1+r_s)^2$.

The example takes $r_s=2$. At half the surface zinc concentration, the Fermi factor is $9\times10^6/4=2.25\times10^6$ and $s=(3/2)^2=2.25$. The total is $5.1\times10^6$. On a logarithmic scale the Fermi level contributes $14.6$ and supersaturation $0.8$.

**A numerical test.** The three rate equations were solved with drift, a finite reaction rate and neutrality including $n_i$, for $r_s=2$, $n_i/S_s=0.02$ and surface values of $Z$ and $C_I$ near $10^{-4}S_s$. Where $S>0.2S_s$, the supersaturation departed from (10) by at most 0.4 % of the formula's value, and the opposed fluxes differed by at most 0.02 % of the zinc flux. This tests the reduction of the equations, not the absence of sinks in a crystal.

## Contribution 5: zinc cannot advance without mixing

Insert (9) into $J_Z=-J_I=Bs'$:

$$J_Z=-D_{Zn}S',\qquad D_{Zn}=\frac{2AB}{A+B}\frac sS. \tag{12}$$

The two capacities combine like conductances in series. Since $D_{III}=Bs/C_0$,

$$\frac{D_{Zn}}{D_{III}}=\frac{2C_0}{S}\frac{r}{1+r}
\quad\Rightarrow\quad
D_{III}\ge\frac{S}{2C_0}D_{Zn}. \tag{13}$$

Neither $n_i$ nor $D_I$ appears explicitly in this bound. It assumes Boltzmann statistics; with degenerate holes the factor 2 becomes about 2.2 at the surface of the example. Without internal sinks, the outgoing interstitials that allow zinc to enter also mix the lattice.

At the surface the ratio is $2\times733\times\tfrac23=978$, so $D_{Zn}=8.8\times10^{-14}$ cm²/s. The bound is $6\times10^{-17}$ cm²/s, against the model value $9\times10^{-17}$. In one hour $\sqrt{D_{Zn}t}$ is 178 nm and $\sqrt{D_{III}t}$ is 5.7 nm. The second length is far smaller, but it exceeds $\Lambda/2\pi=1.6$ nm, and that suffices to erase the layers.

Replacement of group-III atoms by zinc is not itself the disorder: $S_s/C_0$ is about 0.14 %. Each interstitial must exchange with many lattice atoms. The expelled dose, equal to the zinc dose, is $5.5\times10^{14}$ cm⁻², while one 10 nm period contains $C_0\Lambda=2.2\times10^{16}$ group-III atoms per cm².

## The contributions together in depth

Equation (12) was integrated for one hour, starting from a uniform zinc background of $3\times10^{16}$ cm⁻³, and (4) was evaluated at each depth. Zinc falls to 10 % of its surface value at 334 nm. The decay exponent reaches 3, leaving 5 % of the contrast, at 196 nm.

| Depth (nm) | Zn (cm⁻³) | $s$ | Contrast left |
|---:|---:|---:|---:|
| 83 | $2.3\times10^{19}$ | 1.4 | 0.0003 |
| 167 | $1.6\times10^{19}$ | 2.1 | 0.016 |
| 250 | $1.0\times10^{19}$ | 3.3 | 0.27 |
| 300 | $5.9\times10^{18}$ | 4.6 | 0.71 |
| 434 | $3.0\times10^{16}$ | 9.0 | 1 |

Disorder lags behind zinc for two reasons, which can be separated. At 167 nm the final $D_{III}$ is $(1.61/3)^2\times2.09=0.60$ of its surface value. Had it held that value for the full hour, the exponent would be $0.60\times12.8=7.7$. The actual exponent is $-\ln0.016=4.1$; the difference comes from the late arrival of zinc. At 250 nm the corresponding numbers are 4.5 and 1.3, so lateness costs a larger fraction there.

The last row shows that supersaturation alone does little. There $s$ is near its limit of 9, but the Fermi factor is only about 11, and the superlattice is intact.

## Removing the charge, or adding sinks

Let the interstitial be neutral, with $C_I^*$, $D_I$, surface zinc and the zinc capacity $A$ held fixed. The Fermi factor disappears, and $B$ at the surface falls by $9\times10^6$, so $r_s$ becomes $1.8\times10^7$. Equation (10) with $k=0$ gives an enhancement of 4 at half the surface zinc concentration, instead of $5.1\times10^6$. At very low zinc it could approach $(1.8\times10^7)^{2/3}\approx7\times10^4$. But the surface $D_{Zn}$ falls to $1.7\times10^{-7}$ of its former value, because the released interstitials cannot leave. Charge thus serves twice: it raises the mixing rate and opens the way out that lets zinc advance.

Now restore the charge and let internal sinks, such as climbing dislocations, hold $s=1$. The one-for-one flux balance and bound (13) no longer apply. Mixing at half the surface zinc concentration is slower by 2.25, but the Fermi factor remains. The zinc flux becomes $-D_iK'S(S^2)'=-(2A/S)S'$. This diffusivity is $(1+r)/s$ times that of (12), with $s$ from (10). The ratio is $1+r_s=3$ at the surface, $8/9$ at half the surface zinc concentration and about $1/9$ at the foot of the profile. Sinks therefore raise the zinc diffusivity where zinc is concentrated and lower it where zinc is dilute.

## Reading the numbers against real material

Zinc diffusion near 600 °C does disorder AlAs/GaAs superlattices in anneals of minutes to hours, while undoped ones need temperatures higher by roughly 200 °C or more. The model agrees with this in size, but its inputs are too rough for a prediction. Zinc depths of a micrometre or more are readily obtained in practice, so the example is shallow. The separate values of $D_I$ and $D_i$ are especially uncertain. Real crystals can break the no-sink assumption, with the changes just found.

Undoped material may also mix through vacancies. If this made its diffusivity 100 times larger, with the same activation energy, the equivalent temperature would fall from 877 to 781 °C. A factor of two in $n_i$ at fixed $D_{und}$ changes $F$ by four and that temperature by about 30 °C.

Some other neglected effects can be estimated. At the surface $p$ is 0.6 of the valence-band density of states, $5\times10^{19}$ cm⁻³. Fermi–Dirac statistics then raises $D_{III}$ by a factor of 1.5 at $s=1$. With $r_s$ kept at 2, it also moves the 10 % zinc depth from 334 to about 390 nm and the disordered depth from 196 to about 260 nm. The depths in the table are therefore those of the Boltzmann model. An exchange path of 0.4 nm lowers the mixing rate by 6 %, from (3). At the surface the screening length is 1.3 nm, against 5 nm for each of two equal layers, so local neutrality would be a fair approximation there if the layers had the same valence-band edge. They do not: the offset between AlAs and GaAs is about 0.5 eV, or $7k_BT$. Poisson's equation with Boltzmann holes then gives $p\approx0.02S$ at the centre of an unmixed AlAs layer and $p\approx1.4S$ at the centre of a GaAs layer. Until the layers have mixed, $p\approx S$ holds only as an average over one period. Neutrality also fails at the foot of the zinc front: below about $10^{18}$ cm⁻³ the computed front is narrower than the local screening length, so its sharp shape there should not be trusted. The band offset and the differences in $n_i$ (more than a factor of ten lower in AlAs) and in defect energies between AlAs and GaAs are averaged out, and their effect on the mixing rate has not been sized. The numerical output lists the inputs and main results.

## Numbers as computed

```
Input temperature: 600 deg C
Input anneal time: 3600 s
Input surface Zn: 3e+19 cm^-3
Input intrinsic density: 1e+16 cm^-3
Input valence-band density of states: 5e+19 cm^-3
Input group-III site density: 2.2e+22 cm^-3
Input undoped D_III: 1e-23 cm2/s
Input activation energy: 5 eV
Input D of group-III interstitial: 1e-09 cm2/s
Input D of Zn interstitial: 1e-09 cm2/s
Input surface transport ratio r_s: 2
Input superlattice period: 10 nm
Fermi-level factor at surface: 9e+06
D_III at surface: 9e-17 cm2/s
D_Zn at surface: 8.8e-14 cm2/s
D_Zn/D_III at surface: 978
Lower bound on D_III from D_Zn: 6e-17 cm2/s
Zn depth (10 percent of surface value): 334 nm
Disordered depth (decay exponent 3): 196 nm
Decay exponent at surface: 12.8
Decay exponent, undoped, same anneal: 1.42e-06
Depth 83 nm: Zn 2.29e+19 cm^-3, s 1.41, contrast left 0.00026
Depth 167 nm: Zn 1.61e+19 cm^-3, s 2.09, contrast left 0.016
Depth 250 nm: Zn 9.75e+18 cm^-3, s 3.31, contrast left 0.27
Depth 300 nm: Zn 5.93e+18 cm^-3, s 4.62, contrast left 0.71
Depth 434 nm: Zn 3.00e+16 cm^-3, s 8.96, contrast left 1
s at half surface Zn: 2.25
Total enhancement at half surface Zn: 5.06e+06
Upper limit of s at the foot: 9
Undoped temperature for same D_III: 877 deg C
Same, if undoped D_III is 100 times larger: 781 deg C
Neutral I: enhancement at half surface Zn: 4
Neutral I: surface D_Zn relative to I(2+): 1.67e-07
Group-III interstitials at surface: 1.98e+15 cm^-3
Zn interstitials at surface: 3.96e+15 cm^-3
Interstitials per substitutional Zn: 6.6e-05
Group-III atoms expelled (Zn dose): 5.47e+14 cm^-2
Filling time from bare surface: 0.452 s
Input undoped cap thickness: 100 nm
Filling time through cap: 835 h
Degeneracy correction factor to D_III: 1.52
Screening length: 1.34 nm
Input exchange path: 0.4 nm
Finite-path factor on mixing rate: 0.941
Simulation: largest error of s formula: 0.38 %
Simulation: largest flux imbalance: 0.02 %
Simulation: largest Zn depth error: 0.04 %
```
